# 3s exchange splitting in Mn²⁺: multiplet gap versus eigenvalue difference: a program that tests the result

```python
# Result under test: 3s photoemission of Mn2+ (3d5, 6S, S = 5/2), nonrelativistic ion.
# P = r R(r); G2 = e^2/(4 pi eps0) int int P3s P3d(r1) r<^2/r>^3 P3s P3d(r2); K = G2/5.
# Frozen orbitals, configuration 3s1 3d^n, parent spin S:
#   E(S-1/2) - E(S+1/2) = (2S+1) K (Van Vleck),  eps_down - eps_up = 2S K,
#   removal of 3s-up gives weights 1/(2S+1) for S+1/2 and 2S/(2S+1) for S-1/2.
# Relaxed spin orbitals: (eps_down-eps_up)<up|down> = <up|F_down-F_up|down> (UHF, LSDA).
# CI in the 3s3p3d space: 3s2 3p4 3d6 mixes into 5S only and reduces the splitting.
import numpy as np
from scipy import constants as C
from scipy.integrate import cumulative_trapezoid, trapezoid
from sympy import pi, Rational
from sympy.physics.wigner import gaunt
from pyscf import gto, scf, dft, ao2mo, fci
from pyscf.fci import cistring, spin_op
scf.hf.MUTE_CHKFILE = True
a0 = C.physical_constants['Bohr radius'][0]
HA = C.physical_constants['Hartree energy in eV'][0]
coul = C.e**2/(4*np.pi*C.epsilon_0)

def out(label, val, unit='eV', fmt='.3f'):
    print(f"{label}: {val:{fmt}} {unit}")

# angular factor 4pi/(2k+1) |<Y00 Ykm Y2,-m>|^2
for k in range(5):
    for m in range(-min(k, 2), min(k, 2)+1):
        f = 4*pi/(2*k+1)*gaunt(0, k, 2, 0, m, -m)**2
        assert abs(float(f - (Rational(1, 5) if k == 2 else 0))) < 1e-14

x = np.linspace(np.log(1e-6), np.log(15.0), 20001)
rb = np.exp(x)          # bohr
r = rb*a0               # metre
def rint(y):
    return trapezoid(y*r, x)
def slater_G2(f1, f2):  # pair densities in 1/m, result in eV
    i1 = cumulative_trapezoid(f1*r**3, x, initial=0)
    i2 = cumulative_trapezoid(f2*r**3, x, initial=0)
    return coul*(rint(f2*i1/r**3) + rint(f1*i2/r**3))/C.e

class Ion:
    def __init__(self, spec, ratio):
        bas = [[l, [a*ratio**k, 1.0]] for l, (n, a) in enumerate(spec) for k in range(n)]
        mol = gto.M(atom='Mn 0 0 0', basis={'Mn': bas}, charge=2, spin=5,
                    unit='Bohr', verbose=0)
        self.mol, self.S = mol, mol.intor('int1e_ovlp')
        loc = mol.ao_loc_nr()
        ls = np.array([mol.bas_angular(i) for i in range(mol.nbas)])
        self.lao = np.repeat(ls, 2*ls+1)
        self.d0 = np.array(loc[:-1])[ls == 2]
        self.eri = mol.intor('int2e', aosym='s8')
        xyz = np.zeros((rb.size, 3)); xyz[:, 2] = rb
        self.ao = mol.eval_gto('GTOval_sph', xyz)
        self.uhf = self.run(scf.UHF(mol), None)
        self.rohf = self.run(scf.ROHF(mol), np.array(self.uhf.make_rdm1()))
    def shell(self, e, c, l):
        pop = c*(self.S @ c)
        lm = np.argmax([pop[self.lao == j].sum(0) for j in range(3)], axis=0)
        idx = np.where(lm == l)[0]
        return idx[np.argsort(np.asarray(e)[idx])]
    def fill(self, e, c, nd):
        occ = np.zeros(len(e))
        for l, n in enumerate((3, 6, nd)):
            occ[self.shell(e, c, l)[:n]] = 1
        return occ
    def run(self, mf, dm0):
        def get_occ(mo_energy=None, mo_coeff=None):
            e, c = mo_energy, mo_coeff
            if np.ndim(e) == 2:
                return np.array([self.fill(e[0], c[0], 5), self.fill(e[1], c[1], 0)])
            return self.fill(e, c, 5) + self.fill(e, c, 0)
        mf.get_occ = get_occ
        mf.chkfile = None
        mf._eri = self.eri
        mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-9, 1e-5, 80
        mf.kernel(dm0)
        assert mf.converged
        return mf
    def parts(self, e, c):
        s, p = self.shell(e, c, 0), self.shell(e, c, 1)
        return c[:, s[:2]], c[:, s[2]], c[:, p[:3]], c[:, p[3:6]], float(e[s[2]])
    def pure_d(self, e, c):
        cd = c[:, self.shell(e, c, 2)[:5]]
        D = cd @ cd.T
        blk = D[np.ix_(self.d0+2, self.d0+2)]
        k = np.argmax(np.diag(blk))
        pure = np.zeros_like(cd)
        for m in range(5):
            pure[self.d0+m, m] = blk[:, k]/np.sqrt(blk[k, k])
        assert abs(pure @ pure.T - D).max() < 1e-6   # spherical half-filled shell
        return pure
    def Ps(self, c):
        return rb*(self.ao @ c)*np.sqrt(4*np.pi/a0)
    def Pd(self, cd):   # column 2 is d_z2, evaluated on the z axis
        return rb*(self.ao @ cd[:, 2])*np.sqrt(4*np.pi/5/a0)
    def jk(self, dm):
        return scf.hf.dot_eri_dm(self.eri, dm, hermi=1)
    def active(self, core, act):
        h = self.rohf.get_hcore(); dm = 2*core @ core.T
        j, k = self.jk(dm); v = j - 0.5*k; n = act.shape[1]
        g = ao2mo.incore.full(self.eri, act, compact=False).reshape(n, n, n, n)
        return act.T @ (h+v) @ act, g, np.sum(dm*h) + 0.5*np.sum(dm*v)
    def summary(self):
        e, c = self.rohf.mo_energy, self.rohf.mo_coeff
        f = self.Ps(self.parts(e, c)[1])*self.Pd(self.pure_d(e, c))
        u = self.uhf
        ea, eb = (self.parts(u.mo_energy[i], u.mo_coeff[i])[4] for i in (0, 1))
        return slater_G2(f, f), (eb-ea)*HA

def hamiltonian(h1, g, norb, nelec):
    sa = cistring.make_strings(range(norb), nelec[0])
    sb = cistring.make_strings(range(norb), nelec[1])
    nd = len(sa)*len(sb)
    addr, h0 = fci.direct_spin1.pspace(h1, g, norb, nelec, np=nd+1)
    H = np.zeros((nd, nd)); H[np.ix_(addr, addr)] = h0
    return H, np.repeat(sa, len(sb)), np.tile(sb, len(sa)), (len(sa), len(sb))
def count(A, B, orbs):
    return sum(((A >> i) & 1) + ((B >> i) & 1) for i in orbs)
def lines(H, keep, probe, shape, norb, nelec):
    w, v = np.linalg.eigh(H[np.ix_(keep, keep)])
    amp = v.T @ probe[keep]; res = []
    for cl in np.split(np.arange(len(w)), np.where(np.diff(w) > 1e-6)[0]+1):
        wt = np.sum(amp[cl]**2)
        if wt > 1e-8:
            vec = np.zeros(len(probe)); vec[keep] = v[:, cl] @ amp[cl]/np.sqrt(wt)
            ss = spin_op.spin_square0(vec.reshape(shape), norb, nelec)[0]
            res.append((np.sum(w[cl]*amp[cl]**2)/wt, wt, ss, vec))
    return res

spec, ratio = ((18, 0.2), (12, 0.2), (8, 0.11)), 2.4
ion = Ion(spec, ratio)
print(f"basis (count, smallest exponent in a0^-2) s,p,d: {spec}, ratio {ratio}")
out("e^2/(4 pi eps0)", coul, 'J m', '.6e')
ro = ion.rohf
c12, c3s, c2p, c3p, _ = ion.parts(ro.mo_energy, ro.mo_coeff)
c3d = ion.pure_d(ro.mo_energy, ro.mo_coeff)
P3s, P3d = ion.Ps(c3s), ion.Pd(c3d)
assert abs(rint(P3s**2)-1) < 1e-6 and abs(rint(P3d**2)-1) < 1e-6
allcore = np.hstack([c12, c3s[:, None], c2p, c3p])
dmb = allcore @ allcore.T; dma = dmb + c3d @ c3d.T
T = np.sum((dma+dmb)*ion.mol.intor('int1e_kin'))
assert abs((T-ro.e_tot)/T - 2) < 1e-3
out("ROHF total energy", ro.e_tot*HA, 'eV', '.2f')
out("virial ratio -V/T", (T-ro.e_tot)/T, '', '.5f')
out("<r> 3s", rint(P3s**2*r)*1e12, 'pm', '.2f')
out("<r> 3d", rint(P3d**2*r)*1e12, 'pm', '.2f')
G2, duhf = ion.summary(); K = G2/5; S = 2.5
sd = np.hstack([c3s[:, None], c3d])
h1, g, ecore = ion.active(np.hstack([c12, c2p, c3p]), sd)
assert abs(g[0, 1:, 0, 1:]*HA - K*np.eye(5)).max() < 1e-5*G2
assert abs(g[0, 0, 1:, 1:] - g[0, 0, 1, 1]*np.eye(5)).max() < 1e-8
out("G2(3s,3d) radial quadrature", G2, 'eV', '.4f')
out("K = G2/5", K, 'eV', '.4f')
out("K from four-index integral", g[0, 1, 0, 1]*HA, 'eV', '.4f')
out("F0(3s,3d)", g[0, 0, 1, 1]*HA)
vv = (2*S+1)*K
out("Van Vleck (2S+1)K", vv); out("Van Vleck (2S+1)K", vv*C.e, 'J', '.4e')

# determinant diagonalisation: high-spin parent d^n times 3s-down
for n in range(1, 6):
    ne = (n, 1)
    H, A, B, shp = hamiltonian(h1, g, 6, ne)
    par = np.where(((A & 1) == 0) & (B == 1))[0]
    probe = np.zeros(len(A)); probe[par] = np.linalg.eigh(H[np.ix_(par, par)])[1][:, 0]
    keep = np.where(count(A, B, [0]) == 1)[0] if n < 5 else np.arange(len(A))
    L = lines(H, keep, probe, shp, 6, ne); s = n/2
    assert len(L) == 2
    gap = (L[1][0]-L[0][0])*HA
    assert abs(gap - (2*s+1)*K) < 1e-4*K
    assert abs(L[0][1]-1/(2*s+1)) < 1e-7 and abs(L[1][1]-2*s/(2*s+1)) < 1e-7
    assert abs(L[0][2]-(s+.5)*(s+1.5)) < 1e-6 and abs(L[1][2]-(s-.5)*(s+.5)) < 1e-6
    print(f"CI d^{n}: gap {gap:.3f} eV = {gap/K:.4f} K, weights {L[0][1]:.4f} {L[1][1]:.4f}")
be7, be5 = ((L[i][0]+ecore-ro.e_tot)*HA for i in (0, 1))
w7, w5 = L[0][1], L[1][1]
j, k = ion.jk(np.array([dma, dmb])); h = ro.get_hcore()
eu, ed = (c3s @ (h+j[0]+j[1]-k[i]) @ c3s*HA for i in (0, 1))
assert abs(be7+ed) < 1e-4 and abs(w7*be7+w5*be5+eu) < 1e-4
assert abs(ed-eu-2*S*K) < 1e-4*G2
out("binding energy 7S", be7); out("binding energy 5S", be5)
out("frozen eps 3s up", eu); out("frozen eps 3s down", ed)
out("weighted mean binding, 3s-up removal", w7*be7+w5*be5)
out("frozen eps_down - eps_up", ed-eu)
out("frozen eps_down - eps_up", (ed-eu)*C.e, 'J', '.4e')
out("ratio CI gap / frozen eigenvalue difference", gap/(ed-eu), '', '.4f')
out("intensity 5S:7S frozen", w5/(1+w7), '', '.4f')

def spin_parts(mf):
    pa, pb = (ion.parts(mf.mo_energy[i], mf.mo_coeff[i]) for i in (0, 1))
    co = [np.hstack([p[0], p[1][:, None], p[2], p[3]]) for p in (pa, pb)]
    cd = ion.pure_d(mf.mo_energy[0], mf.mo_coeff[0])
    return pa[1], pb[1], pa[4]*HA, pb[4]*HA, co, cd, pa[1] @ ion.S @ pb[1]

su, sdn, e1, e2, co, cd, ov = spin_parts(ion.uhf)
dpart = slater_G2(ion.Ps(su)*ion.Pd(cd), ion.Ps(sdn)*ion.Pd(cd))/ov
cpart = su @ ion.jk(co[0] @ co[0].T - co[1] @ co[1].T)[1] @ sdn*HA/ov
assert abs(dpart+cpart-duhf) < 3e-3      # eV, limited by SCF gradient threshold
assert abs(duhf-G2) < abs(duhf-vv)
out("UHF <S^2>", ion.uhf.spin_square()[0], '', '.4f')
out("UHF eps 3s up", e1); out("UHF eps 3s down", e2)
out("UHF overlap |<up|down>|", abs(ov), '', '.5f')
out("UHF 3d exchange part", dpart); out("UHF core polarization part", cpart)
out("UHF eps_down - eps_up", duhf); out("UHF eps_down - eps_up", duhf*C.e, 'J', '.4e')

ks = dft.UKS(ion.mol); ks.xc = 'lda,vwn'
ks.grids.atom_grid = (150, 50); ks.grids.prune = None
ks = ion.run(ks, np.array(ion.uhf.make_rdm1()))
su, sdn, e1, e2, co, cd, ov = spin_parts(ks)
dens = lambda c: np.sum((ion.ao @ c)**2, axis=1)      # bohr^-3
def dv(xc, na, nb):
    v = dft.libxc.eval_xc(xc, (na, nb), spin=1, deriv=1)[1][0]
    return (v[:, 1]-v[:, 0])*HA
na, nb = dens(co[0])+dens(cd), dens(co[1])
pair = ion.Ps(su)*ion.Ps(sdn)/ov
dl, quad = e2-e1, rint(pair*dv('lda,vwn', na, nb))
xpart = rint(pair*coul/C.e/a0*(np.cbrt(6*na/np.pi)-np.cbrt(6*nb/np.pi)))
assert abs(quad-dl) < 2e-3*dl            # SCF grid has 150 radial points
assert abs(xpart-rint(pair*dv('lda,', na, nb))) < 1e-5*xpart
assert 0 < dl < G2
half = 0.5*(dens(co[0])+dens(co[1]))
frozen = rint(0.5*(ion.Ps(su)**2+ion.Ps(sdn)**2)*dv('lda,vwn', half+dens(cd), half))
out("LSDA eps 3s up", e1); out("LSDA eps 3s down", e2)
out("LSDA eps_down - eps_up", dl); out("LSDA eps_down - eps_up", dl*C.e, 'J', '.4e')
out("LSDA radial integral of v_down - v_up", quad)
out("LSDA exchange part", xpart); out("LSDA correlation part", quad-xpart)
out("LSDA unpolarized frozen core estimate", frozen)
fl = ion.Ps(su)*ion.Pd(cd)
out("G2 from LSDA 3s-up and 3d orbitals", slater_G2(fl, fl))

# CI in 3s,3d,3p with frozen ROHF orbitals, M_S = 2
h9, g9, _ = ion.active(np.hstack([c12, c2p]), np.hstack([sd, c3p]))
H, A, B, shp = hamiltonian(h9, g9, 9, (8, 4))
probe = ((A == 0b111111110) & (B == 0b111000001)).astype(float)
L = lines(H, np.arange(len(A)), probe, shp, 9, (8, 4))
sept = [t for t in L if abs(t[2]-12) < 1e-4]; quin = [t for t in L if abs(t[2]-6) < 1e-4]
assert abs(sum(t[1] for t in sept)-1/6) < 1e-6 and abs(sum(t[1] for t in quin)-5/6) < 1e-6
m7 = max(sept, key=lambda t: t[1]); m5 = [t for t in quin if t[1] > 0.01][0]
cfg = (count(A, B, [0]) == 2) & (count(A, B, [6, 7, 8]) == 4)
c7, c5 = np.sum(m7[3][cfg]**2), np.sum(m5[3][cfg]**2)
gci = (m5[0]-m7[0])*HA
assert c7 < 1e-10 and c5 > 0.05 and 0 < gci < vv
out("3s3p3d CI determinants", len(A), '', 'd')
out("3s3p3d CI main splitting", gci); out("3s3p3d CI main splitting", gci*C.e, 'J', '.4e')
out("weight 3s2 3p4 3d6 in 7S", c7, '', '.1e'); out("weight 3s2 3p4 3d6 in main 5S", c5, '')
out("main 7S weight, 3s-up removal", m7[1], '', '.4f')
for t in [t for t in quin if t[1] > 0.02][:4]:
    print(f"5S line at {(t[0]-m7[0])*HA:.2f} eV above 7S, weight {t[1]:.4f}")
out("intensity main 5S:7S with CI", m5[1]/(7*m7[1]), '', '.4f')

spec2, ratio2 = ((15, 0.22), (10, 0.22), (7, 0.12)), 2.8
G2b, duhfb = Ion(spec2, ratio2).summary()
assert abs(G2b-G2) < 0.01*G2 and abs(duhfb-duhf) < 0.01*duhf
print(f"coarse basis {spec2}, ratio {ratio2}")
print(f"coarse basis: G2 {G2b:.3f} eV, UHF difference {duhfb:.3f} eV")
print("checks complete")
```

Output:

```
basis (count, smallest exponent in a0^-2) s,p,d: ((18, 0.2), (12, 0.2), (8, 0.11)), ratio 2.4
e^2/(4 pi eps0): 2.307078e-28 J m
ROHF total energy: -31268.64 eV
virial ratio -V/T: 2.00002 
<r> 3s: 45.61 pm
<r> 3d: 58.22 pm
G2(3s,3d) radial quadrature: 11.0972 eV
K = G2/5: 2.2194 eV
K from four-index integral: 2.2194 eV
F0(3s,3d): 25.245 eV
Van Vleck (2S+1)K: 13.317 eV
Van Vleck (2S+1)K: 2.1336e-18 J
CI d^1: gap 4.439 eV = 2.0000 K, weights 0.5000 0.5000
CI d^2: gap 6.658 eV = 3.0000 K, weights 0.3333 0.6667
CI d^3: gap 8.878 eV = 4.0000 K, weights 0.2500 0.7500
CI d^4: gap 11.097 eV = 5.0000 K, weights 0.2000 0.8000
CI d^5: gap 13.317 eV = 6.0000 K, weights 0.1667 0.8333
binding energy 7S: 115.710 eV
binding energy 5S: 129.027 eV
frozen eps 3s up: -126.807 eV
frozen eps 3s down: -115.710 eV
weighted mean binding, 3s-up removal: 126.807 eV
frozen eps_down - eps_up: 11.097 eV
frozen eps_down - eps_up: 1.7780e-18 J
ratio CI gap / frozen eigenvalue difference: 1.2000 
intensity 5S:7S frozen: 0.7143 
UHF <S^2>: 8.7507 
UHF eps 3s up: -126.859 eV
UHF eps 3s down: -115.585 eV
UHF overlap |<up|down>|: 0.99997 
UHF 3d exchange part: 11.108 eV
UHF core polarization part: 0.166 eV
UHF eps_down - eps_up: 11.274 eV
UHF eps_down - eps_up: 1.8064e-18 J
LSDA eps 3s up: -103.141 eV
LSDA eps 3s down: -98.026 eV
LSDA eps_down - eps_up: 5.116 eV
LSDA eps_down - eps_up: 8.1962e-19 J
LSDA radial integral of v_down - v_up: 5.116 eV
LSDA exchange part: 5.931 eV
LSDA correlation part: -0.815 eV
LSDA unpolarized frozen core estimate: 5.082 eV
G2 from LSDA 3s-up and 3d orbitals: 10.788 eV
3s3p3d CI determinants: 1134 
3s3p3d CI main splitting: 4.446 eV
3s3p3d CI main splitting: 7.1231e-19 J
weight 3s2 3p4 3d6 in 7S: 1.4e-27 
weight 3s2 3p4 3d6 in main 5S: 0.338 
main 7S weight, 3s-up removal: 0.1656 
5S line at 4.45 eV above 7S, weight 0.5508
5S line at 21.66 eV above 7S, weight 0.0969
5S line at 23.16 eV above 7S, weight 0.0622
5S line at 41.50 eV above 7S, weight 0.1172
intensity main 5S:7S with CI: 0.4751 
coarse basis ((15, 0.22), (10, 0.22), (7, 0.12)), ratio 2.8
coarse basis: G2 11.100 eV, UHF difference 11.278 eV
checks complete
```
